# Thomas-Fermi energy of an atom from a trial density in √r: verification in Python

```python
"""Thomas-Fermi (TF) atom with a Lenz-Jensen trial density.

Result under test (atomic units, neutral atom, nuclear charge Z):
    n(r) = A exp(-x) (1 + c x)^3 / x^3,   x = sqrt(r / lam)
gives, after minimisation over lam, E = -e(c) Z^(7/3) with
    e(c) = (v - j)^2 / (4 t),   lam = 2 t Z^(-1/3) / (v - j),
    e(0) = (1225/2304) (16/(3 pi))^(2/3),
where T = t Z^(5/3)/lam^2 is the kinetic energy, V = -v Z^2/lam the nuclear
attraction and J = j Z^2/lam the electron repulsion.  The exact minimum of
the functional is E = (3/7) phi'(0) Z^2 / b, with phi the TF screening
function and b = (1/2) (3 pi/4)^(2/3) Z^(-1/3).
"""
from fractions import Fraction
from math import comb, factorial, log, pi, sqrt

import numpy as np
from pyscf import gto, scf
from scipy.constants import physical_constants
from scipy.integrate import simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gammainc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANG = physical_constants["Bohr radius"][0] * 1e10
C_F = 0.3 * (3 * pi**2) ** (2 / 3)


# ---------- derived formulas ----------
def repulsion_coefficients():
    """Exact coefficients of H(c), where j = H(c) / I_N(c)^2."""
    h = [Fraction(0)] * 7
    for a in range(4):
        for k in range(4):
            inner = Fraction(factorial(a))
            for m in range(k + 3):
                inner -= Fraction(factorial(a + m),
                                  factorial(m) * 2 ** (a + m + 1))
            h[a + k] += comb(3, a) * comb(3, k) * factorial(k + 2) * inner
    return h


H_COEF = repulsion_coefficients()


def shape_numbers(c):
    i_n = sum(comb(3, k) * c**k * factorial(k + 2) for k in range(4))
    i_v = sum(comb(3, k) * c**k * factorial(k) for k in range(4))
    i_k = sum(comb(5, k) * c**k * factorial(k) * 0.6 ** (k + 1)
              for k in range(6))
    h = sum(float(q) * c**p for p, q in enumerate(H_COEF))
    t = C_F * 8 * pi * i_k / (8 * pi * i_n) ** (5 / 3)
    return t, i_v / i_n, h / i_n**2, i_n


def coefficient(c):
    t, v, j, _ = shape_numbers(c)
    return (v - j) ** 2 / (4 * t)


def best_scale(c, Z):
    t, v, j, _ = shape_numbers(c)
    return 2 * t / (v - j) * Z ** (-1 / 3)


def charge_fraction(x, c):
    i_n = shape_numbers(c)[3]
    return sum(comb(3, k) * c**k * factorial(k + 2) * gammainc(k + 3, x)
               for k in range(4)) / i_n


# ---------- functional evaluated directly from a density, s = sqrt(r) ----------
def functional(n, s, Z):
    r = s**2
    shell = 8 * pi * s**5 * n
    kinetic = C_F * simpson(8 * pi * s**5 * n ** (5 / 3), x=s)
    attraction = -Z * simpson(shell / r, x=s)
    inside = CubicSpline(s, shell).antiderivative()(s)
    field = simpson(2 * inside**2 / s**3, x=s) + inside[-1] ** 2 / r[-1]
    return kinetic, attraction, 0.5 * field


S_GRID = np.linspace(1e-9, 20.0, 8001)


def trial_density(lam, c, Z):
    x = S_GRID / sqrt(lam)
    g = np.exp(-x) * (1 + c * x) ** 3 / x**3
    return Z * g / simpson(8 * pi * S_GRID**5 * g, x=S_GRID)


def grid_energy(lam, c, Z):
    return sum(functional(trial_density(lam, c, Z), S_GRID, Z))


# each energy part, away from the optimum
for lam, c, Z in ((0.2, 0.0, 30), (0.07, 0.4, 12)):
    t, v, j, _ = shape_numbers(c)
    formula = (t * Z ** (5 / 3) / lam**2, -v * Z**2 / lam, j * Z**2 / lam)
    direct = functional(trial_density(lam, c, Z), S_GRID, Z)
    assert np.allclose(direct, formula, rtol=1e-6, atol=0)

# scaling law and closed form from numerical minimisation at several Z
e_simple = 1225 / 2304 * (16 / (3 * pi)) ** (2 / 3)
minima = {}
for Z in (10, 30, 80):
    found = minimize_scalar(lambda q: grid_energy(q, 0.0, Z),
                            bounds=(0.01, 0.5), method="bounded",
                            options={"xatol": 1e-8})
    minima[Z] = found.fun
    assert abs(found.x / best_scale(0.0, Z) - 1) < 1e-4
    assert abs(-found.fun / Z ** (7 / 3) / e_simple - 1) < 1e-6
exponent = log(minima[80] / minima[10]) / log(8)
assert abs(exponent - 7 / 3) < 1e-6

# best shape parameter, with a scan against other maxima
c_best = minimize_scalar(lambda q: -coefficient(q), bounds=(0, 2),
                         method="bounded", options={"xatol": 1e-10}).x
e_best = coefficient(c_best)
assert max(coefficient(q) for q in np.linspace(0, 20, 4001)) <= e_best + 1e-12
Z = 30
two = minimize(lambda p: grid_energy(np.exp(p[0]), abs(p[1]), Z),
               [log(0.08), 0.1], method="Nelder-Mead",
               options={"xatol": 1e-6, "fatol": 1e-7, "maxiter": 600})
assert abs(-two.fun / Z ** (7 / 3) / e_best - 1) < 1e-6
assert abs(abs(two.x[1]) - c_best) < 2e-3


# ---------- TF equation by shooting, u = sqrt(r / b), w = dphi/d(r/b) ----------
def rhs(u, y):
    return [2 * u * y[1], 2 * max(y[0], 0.0) ** 1.5]


def hits_zero(u, y):
    return y[0]


def turns_up(u, y):
    return y[1]


hits_zero.terminal = True
turns_up.terminal = True


def shoot(slope):
    return solve_ivp(rhs, (0, 40), [1.0, slope], method="DOP853",
                     rtol=1e-12, atol=1e-14, dense_output=True,
                     events=(hits_zero, turns_up))


steep, shallow = -1.7, -1.5
for _ in range(50):
    middle = 0.5 * (steep + shallow)
    if shoot(middle).t_events[1].size:
        shallow = middle
    else:
        steep = middle
slope = 0.5 * (steep + shallow)
solution = shoot(slope)
assert solution.t[-1] > 6
b_one = 0.5 * (3 * pi / 4) ** (2 / 3)
e_tf = -3 / 7 * slope / b_one

# the TF density put back into the functional (Z = 1, cut at r = 36 b)
u_grid = np.linspace(1e-9, 6, 6001)
phi = solution.sol(u_grid)[0]
s_tf = sqrt(b_one) * u_grid
n_tf = (2 * phi / s_tf**2) ** 1.5 / (3 * pi**2)
T_tf, V_tf, J_tf = functional(n_tf, s_tf, 1)
assert abs(T_tf + V_tf + J_tf + e_tf) < 1e-5
assert abs(T_tf / e_tf - 1) < 1e-4
assert abs(J_tf / abs(V_tf) - 1 / 7) < 5e-4   # cut tail limits this one
assert e_simple < e_best < e_tf
assert abs(e_tf - 0.7687) < 1e-4


# ---------- zinc ----------
def half_charge_tf(u):
    f, w = solution.sol(u)
    return 1 - f + u**2 * w - 0.5


b_zn = b_one * Z ** (-1 / 3)
r_half_tf = b_zn * brentq(half_charge_tf, 0.1, 5) ** 2
inside_tf = CubicSpline(s_tf, 8 * pi * s_tf**5 * n_tf).antiderivative()
assert abs(inside_tf(sqrt(r_half_tf * Z ** (1 / 3))) - 0.5) < 1e-5

rows = []
for c in (0.0, c_best):
    lam = best_scale(c, Z)
    n = trial_density(lam, c, Z)
    parts = functional(n, S_GRID, Z)
    assert abs(sum(parts) / parts[0] + 1) < 1e-5          # virial relation
    x_half = brentq(lambda q: charge_fraction(q, c) - 0.5, 0.1, 20)
    r_half = lam * x_half**2
    inside = CubicSpline(S_GRID, 8 * pi * S_GRID**5 * n).antiderivative()
    assert abs(inside(sqrt(r_half)) - Z / 2) < 1e-4
    cusp = (Z / (8 * pi * shape_numbers(c)[3] * lam**1.5)
            / ((2 * Z) ** 1.5 / (3 * pi**2)))
    cusp_grid = n[0] * S_GRID[0] ** 3 / ((2 * Z) ** 1.5 / (3 * pi**2))
    assert abs(cusp / cusp_grid - 1) < 1e-5
    rows.append((c, lam, parts, r_half, cusp))

mol = gto.M(atom="Zn 0 0 0", basis="def2-tzvp", verbose=0)
hf = scf.RHF(mol)
hf.conv_tol = 1e-9
e_hf = hf.kernel()
assert hf.converged
assert np.ptp(np.sort(hf.mo_energy[hf.mo_occ > 0])[9:14]) < 1e-3  # full 3d shell
E_tf_zn = -e_tf * Z ** (7 / 3)
gap_trial = abs(sum(rows[0][2]) - E_tf_zn)
assert gap_trial < 0.2 * abs(E_tf_zn - e_hf)

# ---------- output ----------
print("H(c) coefficients, c^0 to c^6:", ", ".join(str(q) for q in H_COEF))
for c in (0.0, c_best):
    t, v, j, i_n = shape_numbers(c)
    print(f"c = {c:.4f}: I_N = {i_n:.5f}, t = {t:.6f}, v = {v:.6f}, "
          f"j = {j:.6f}")
    print(f"   lam Z^(1/3) = {2*t/(v-j):.5f} (a.u.), j/v = {j/v:.5f}")
for c in (0.1, 0.2, 0.3, 0.5, 1.0):
    print(f"coefficient e(c) at c = {c:.1f}: {coefficient(c):.6f}")
print(f"coefficient e(0), closed form: {e_simple:.6f}")
print(f"best c: {c_best:.4f}, coefficient e(best c): {e_best:.6f}")
print(f"TF initial slope phi'(0): {slope:.6f}")
print(f"b Z^(1/3) = {b_one:.6f} (a.u.)")
print(f"TF coefficient: {e_tf:.6f}")
print(f"shortfall of e(0): {100*(1-e_simple/e_tf):.3f} percent")
print(f"shortfall of e(best c): {100*(1-e_best/e_tf):.4f} percent")
print(f"fitted exponent, Z = 10 to 80: {exponent:.7f}")
print(f"TF J/|V| on the grid: {J_tf/abs(V_tf):.5f}")
print(f"hartree = {HARTREE_EV:.5f} eV, bohr = {BOHR_ANG:.6f} angstrom")
print(f"e(0) in eV: {e_simple*HARTREE_EV:.4f}")
print(f"e(best c) in eV: {e_best*HARTREE_EV:.4f}")
print(f"TF coefficient in eV: {e_tf*HARTREE_EV:.4f}")
print(f"Zinc: Z = {Z}, Z^(7/3) = {Z**(7/3):.3f}")
for c, lam, parts, r_half, cusp in rows:
    T, V, J = (p * HARTREE_EV for p in parts)
    print(f"Zn, c = {c:.4f}: lam = {lam*BOHR_ANG:.5f} angstrom")
    print(f"   T = {T:.1f} eV, V = {V:.1f} eV, J = {J:.1f} eV")
    print(f"   E = {T+V+J:.1f} eV, half-charge radius = "
          f"{r_half*BOHR_ANG:.4f} angstrom")
    print(f"   r^(-3/2) prefactor / TF prefactor = {cusp:.4f}")
print(f"Zn, TF solution: E = {E_tf_zn*HARTREE_EV:.1f} eV")
print(f"Zn, TF half-charge radius = {r_half_tf*BOHR_ANG:.4f} angstrom")
print(f"Zn, RHF/def2-TZVP: E = {e_hf*HARTREE_EV:.1f} eV")
print(f"Zn, E(c=0) - E(TF) = {gap_trial*HARTREE_EV:.1f} eV")
print(f"Zn, E(best c) - E(TF) = "
      f"{(sum(rows[1][2])-E_tf_zn)*HARTREE_EV:.1f} eV")
print(f"Zn, E(RHF) - E(TF) = {(e_hf-E_tf_zn)*HARTREE_EV:.1f} eV")
print(f"Zn, |E(TF)|/|E(RHF)| = {E_tf_zn/e_hf:.4f}")
print("PASS")
```

Printed output:

```
H(c) coefficients, c^0 to c^6: 1/4, 3, 147/8, 141/2, 1395/8, 261, 2925/16
c = 0.0000: I_N = 2.00000, t = 0.063243, v = 0.500000, j = 0.062500
   lam Z^(1/3) = 0.28911 (a.u.), j/v = 0.12500
c = 0.2650: I_N = 14.06160, t = 0.006448, v = 0.165572, j = 0.024847
   lam Z^(1/3) = 0.09165 (a.u.), j/v = 0.15007
coefficient e(c) at c = 0.1: 0.760233
coefficient e(c) at c = 0.2: 0.766265
coefficient e(c) at c = 0.3: 0.767302
coefficient e(c) at c = 0.5: 0.749661
coefficient e(c) at c = 1.0: 0.681293
coefficient e(0), closed form: 0.756635
best c: 0.2650, coefficient e(best c): 0.767764
TF initial slope phi'(0): -1.588071
b Z^(1/3) = 0.885341 (a.u.)
TF coefficient: 0.768745
shortfall of e(0): 1.575 percent
shortfall of e(best c): 0.1276 percent
fitted exponent, Z = 10 to 80: 2.3333333
TF J/|V| on the grid: 0.14280
hartree = 27.21139 eV, bohr = 0.529177 angstrom
e(0) in eV: 20.5891
e(best c) in eV: 20.8919
TF coefficient in eV: 20.9186
Zinc: Z = 30, Z^(7/3) = 2796.509
Zn, c = 0.0000: lam = 0.04924 angstrom
   T = 57577.5 eV, V = -131605.8 eV, J = 16450.7 eV
   E = -57577.5 eV, half-charge radius = 0.3521 angstrom
   r^(-3/2) prefactor / TF prefactor = 1.3397
Zn, c = 0.2650: lam = 0.01561 angstrom
   T = 58424.4 eV, V = -137480.6 eV, J = 20631.7 eV
   E = -58424.4 eV, half-charge radius = 0.2722 angstrom
   r^(-3/2) prefactor / TF prefactor = 1.0677
Zn, TF solution: E = -58499.1 eV
Zn, TF half-charge radius = 0.2838 angstrom
Zn, RHF/def2-TZVP: E = -48376.6 eV
Zn, E(c=0) - E(TF) = 921.6 eV
Zn, E(best c) - E(TF) = 74.7 eV
Zn, E(RHF) - E(TF) = 10122.5 eV
Zn, |E(TF)|/|E(RHF)| = 1.2092
PASS
```
